\section{Diagonal form of the stability condition}

\subsection{Premises and conventions}

A homogeneous phase has the energy $U(X_1,\dots,X_{r+1})$, where the $X_i$ are its extensive variables. The function is twice continuously differentiable and homogeneous of first degree, and surfaces and external fields contribute no energy. For liquid Cu--Ni the variables are
\begin{equation}
(X_1,X_2,X_3,X_4)=(S,V,n,m),
\end{equation}
with $n$ the amount of Ni and $m>0$ the amount of Cu, both in moles, so that $r=3$. The conjugate intensive variables are $y_i=\partial U/\partial X_i$, here $(T,-P,\mu_{\rm Ni},\mu_{\rm Cu})$. Write $U_{ij}=\partial^2U/\partial X_i\partial X_j$ and
\begin{equation}
\delta^2U=\sum_{i,j}U_{ij}\,\xi_i\xi_j ,
\end{equation}
so that the second-order term of the Taylor series is $\tfrac12\delta^2U$.

\subsection{The quadratic form and its null vector}

Divide the phase into two equal halves and transfer amounts $\xi_i$ from one to the other. The totals stay fixed, and the minimum-energy principle requires that the energy not decrease. The first-order terms cancel, which leaves
\begin{equation}
U(\tfrac12X+\xi)+U(\tfrac12X-\xi)-U(X)=\sum_{i,j}U_{ij}(\tfrac12X)\,\xi_i\xi_j+o(|\xi|^2).
\end{equation}
Second derivatives of $U$ are homogeneous of degree $-1$, hence $U_{ij}(\tfrac12X)=2U_{ij}(X)$ and
\begin{equation}
\Delta U=2\,\delta^2U+o(|\xi|^2). \label{eq:cost}
\end{equation}

The $y_i$ are homogeneous of degree zero, so Euler's theorem gives
\begin{equation}
\sum_{j=1}^{r+1}U_{ij}X_j=0 .
\end{equation}
The vector $X$ is therefore a null vector of the full matrix, and $\delta^2U$ is unchanged when $\xi$ is replaced by $\xi-\alpha X$. With $X_{r+1}\neq0$ the choice $\alpha=\xi_{r+1}/X_{r+1}$ makes the last component zero. It is thus sufficient to fix $X_{r+1}$ and to study the $r\times r$ matrix $A=(U_{ij})$, $i,j\le r$. Stability means here that $\delta^2U>0$ for every nonzero $\xi=(\xi_1,\dots,\xi_r)$.

\subsection{Completing the squares}

Let $D_k$ be the determinant of the leading $k\times k$ block of $A$, with $D_0=1$, and suppose first that all $D_k\neq0$. Set $A^{(0)}=A$. Assume that after $k-1$ steps
\begin{equation}
\delta^2U=\sum_{l<k}\lambda_l\eta_l^2+\sum_{i,j\ge k}A^{(k-1)}_{ij}\xi_i\xi_j , \label{eq:partial}
\end{equation}
where each $\eta_l$ equals $\xi_l$ plus a linear combination of the $\xi_j$ with $j>l$. For $k=1$ this is the original form. Define
\begin{equation}
\lambda_k=A^{(k-1)}_{kk},\qquad
\eta_k=\xi_k+\sum_{j>k}\frac{A^{(k-1)}_{kj}}{\lambda_k}\,\xi_j . \label{eq:eta}
\end{equation}
The square $\lambda_k\eta_k^2$ contains every term of the remaining sum in which $\xi_k$ occurs. Subtracting it leaves a form in $\xi_{k+1},\dots,\xi_r$ with
\begin{equation}
A^{(k)}_{ij}=A^{(k-1)}_{ij}-\frac{A^{(k-1)}_{ik}A^{(k-1)}_{kj}}{\lambda_k},\qquad i,j>k. \label{eq:schur}
\end{equation}

The division requires $\lambda_k\neq0$. To verify this, put $\xi_j=0$ for $j>k$ in \eqref{eq:partial}. The form of the leading $k\times k$ block becomes $\sum_{l<k}\lambda_l\eta_l^2+\lambda_k\xi_k^2$. The variables $(\eta_1,\dots,\eta_{k-1},\xi_k)$ follow from $(\xi_1,\dots,\xi_k)$ by a triangular matrix with unit diagonal, whose determinant is 1. Hence
\begin{equation}
D_k=\lambda_1\lambda_2\cdots\lambda_k,\qquad \lambda_k=\frac{D_k}{D_{k-1}} , \label{eq:ratio}
\end{equation}
and $D_k\neq0$ ensures $\lambda_k\neq0$. After $r$ steps
\begin{equation}
\delta^2U=\sum_{k=1}^{r}\lambda_k\eta_k^2 . \label{eq:diag}
\end{equation}

\subsection{Sylvester's criterion}

If all $D_k>0$, then all $\lambda_k>0$ by \eqref{eq:ratio}. The sum \eqref{eq:diag} vanishes only for $\eta=0$, and the triangular relation then gives $\xi=0$, so the phase is stable. Conversely, let the phase be stable. Setting $\xi_j=0$ for $j>k$ shows that each leading block is positive definite. Its eigenvalues are positive, and so is their product $D_k$. Therefore
\begin{equation}
\text{stability}\iff D_1,\dots,D_r>0\iff \lambda_1,\dots,\lambda_r>0 ,
\end{equation}
where the $\lambda_k$ are formed successively by \eqref{eq:eta} and \eqref{eq:schur}.

\subsection{The coefficients as derivatives}

At fixed $X_{r+1}$ the intensive variables change by $dy_i=\sum_{j\le r}U_{ij}\,dX_j$. Hold $y_1,\dots,y_{k-1}$ and $X_{k+1},\dots,X_r$ fixed. The first $k$ equations then have the right-hand side $(0,\dots,0,dy_k)$, and Cramer's rule gives $dX_k=(D_{k-1}/D_k)\,dy_k$. Thus
\begin{equation}
\lambda_k=\left(\frac{\partial y_k}{\partial X_k}\right)_{y_1,\dots,y_{k-1},\,X_{k+1},\dots,X_{r+1}} . \label{eq:deriv}
\end{equation}
With $C_V=T(\partial S/\partial T)_{V,n,m}$ and $\kappa_T=-V^{-1}(\partial V/\partial P)_{T,n,m}$, the three coefficients of the binary liquid are
\begin{equation}
\lambda_1=\frac{T}{C_V},\qquad
\lambda_2=\frac{1}{V\kappa_T},\qquad
\lambda_3=\left(\frac{\partial\mu_{\rm Ni}}{\partial n}\right)_{T,P,m}.
\end{equation}

\subsection{A model of liquid Cu--Ni}

Let $N=n+m$, $x=n/N$ and $V_0=nv_{\rm Ni}+mv_{\rm Cu}$. A model liquid is defined by
\begin{align}
U&=NcT+\frac{K(V-V_0)^2}{2V_0}+bT_0(V-V_0)+\Omega\frac{nm}{N},\\
T&=T_0\exp\frac{S-b(V-V_0)+R\,[\,n\ln x+m\ln(1-x)\,]}{Nc},
\end{align}
with assumed positive constants $c$, $K$, $b$, $v_{\rm Ni}$, $v_{\rm Cu}$, $\Omega$ and $T_0$. This $U$ is homogeneous of first degree in $(S,V,n,m)$. Differentiation gives $\partial U/\partial S=T$ and
\begin{align}
-P&=K\left(\frac{V}{V_0}-1\right)-b(T-T_0),\label{eq:P}\\
\mu_{\rm Ni}&=cT\left(1-\ln\frac{T}{T_0}\right)+T(bv_{\rm Ni}+R\ln x)-bT_0v_{\rm Ni}\nonumber\\
&\quad-\frac{Kv_{\rm Ni}}{2}\left(\frac{V^2}{V_0^2}-1\right)+\Omega(1-x)^2.\label{eq:mu}
\end{align}
At fixed $V$, $n$ and $m$ the definition of $T$ gives $C_V=Nc$. At fixed $T$, $n$ and $m$, \eqref{eq:P} gives $\lambda_2=K/V_0$. At fixed $T$ and $P$, \eqref{eq:P} fixes $V/V_0$, so that $\mu_{\rm Ni}$ varies through $x$ alone. Since $(\partial x/\partial n)_m=(1-x)/N$,
\begin{equation}
\lambda_1=\frac{T}{Nc},\qquad \lambda_2=\frac{K}{V_0},\qquad
\lambda_3=\frac{1-x}{N}\left[\frac{RT}{x}-2\Omega(1-x)\right]. \label{eq:model}
\end{equation}

The minors give an independent route. Take the state $T=T_0$, $V=V_0$, where $P=0$, and set $\sigma=(\partial S/\partial n)_{T,V,m}=-(bv_{\rm Ni}+R\ln x)$. There $(\partial T/\partial n)_{S,V,m}=-T\sigma/(Nc)$. Differentiating $T$, \eqref{eq:P} and \eqref{eq:mu} at this state yields
\begin{align}
U_{11}&=\frac{T}{Nc},\quad U_{12}=-\frac{bT}{Nc},\quad U_{13}=-\frac{\sigma T}{Nc},\nonumber\\
U_{22}&=\frac{b^2T}{Nc}+\frac{K}{V_0},\quad
U_{23}=\frac{b\sigma T}{Nc}-\frac{Kv_{\rm Ni}}{V_0},\nonumber\\
U_{33}&=\frac{\sigma^2T}{Nc}+\frac{Kv_{\rm Ni}^2}{V_0}+\frac{1-x}{N}\left[\frac{RT}{x}-2\Omega(1-x)\right].\label{eq:entries}
\end{align}
Elimination by \eqref{eq:eta} and \eqref{eq:schur} reproduces the coefficients \eqref{eq:model}, with
\begin{equation}
\eta_1=\xi_1-b\,\xi_2-\sigma\,\xi_3,\qquad
\eta_2=\xi_2-v_{\rm Ni}\,\xi_3,\qquad \eta_3=\xi_3 .
\end{equation}

\subsection{Numerical illustration}

Take $n=0.4$ mol of Ni and $m=0.6$ mol of Cu at $T=T_0=1800$ K and $P=0$. The assumed model parameters are $c=30$ J/(mol K), $K=80$ GPa, $b=8$ MPa/K, $v_{\rm Ni}=7.5$ cm$^3$/mol, $v_{\rm Cu}=8$ cm$^3$/mol and $\Omega=12$ kJ/mol. The entries \eqref{eq:entries} are
\begin{align*}
U_{11}&=60.0\ \mathrm{K^2/J}, & U_{12}&=-480\ \mathrm{K/cm^3},\\
U_{13}&=3140\ \mathrm{K/mol}, & U_{22}&=14.1\ \mathrm{GPa/cm^3},\\
U_{23}&=-102\ \mathrm{GPa/mol}, & U_{33}&=755\ \mathrm{kJ/mol^2}.
\end{align*}
The leading minors follow as
\begin{align*}
D_1&=60.0\ \mathrm{K^2/J},\\
D_2&=0.615\ \mathrm{K^2/mm^6},\\
D_3&=8.50\ \mathrm{kJ\,K^2/(mm^6\,mol^2)}.
\end{align*}
All three are positive, so the model liquid is stable in this state. Their ratios are
\begin{align*}
\lambda_1&=60.0\ \mathrm{K^2/J},\\
\lambda_2&=10.3\ \mathrm{GPa/cm^3},\\
\lambda_3&=13.8\ \mathrm{kJ/mol^2},
\end{align*}
in agreement with \eqref{eq:model}.

Now transfer $\xi_3=0.01$ mol of Ni between the two halves. The second-order energy cost is least when entropy and volume are transferred along with it such that $\eta_1=\eta_2=0$. By \eqref{eq:cost} it is then $2\lambda_3\xi_3^2=2.76$ J.

At this composition $\lambda_1$ and $\lambda_2$ in \eqref{eq:model} are positive at every $T>0$, whereas $\lambda_3$ vanishes at
\begin{equation}
T_{\rm s}=\frac{2\Omega x(1-x)}{R},
\end{equation}
which is 693 K for the assumed $\Omega$. The model liquid of this composition is stable above $T_{\rm s}$ and loses stability there through the composition coefficient $\lambda_3$.